# How a Substituent Dipole Shifts the pKa of an Acid

## Problem

An acid in a polymer resist film carries a polar substituent. Treat the substituent as a rigid point dipole of 4.0 D, at 0.50 nm from the acidic proton. The dipole lies along the line joining it to the proton, with its positive end facing the proton. The surroundings are a uniform linear dielectric of relative permittivity 3.0, and the temperature is 298 K.

1. Estimate the size of the change in pKa from energy and length scales.
2. Derive the change, including its sign, relative to the same acid with a substituent that has no dipole.
3. Compare the two results, and decide how many digits survive when the assumptions are relaxed.

The substituent is assumed to leave the geometry and all other charges of the acid unchanged. Its bond holds the dipole in place, and the released proton ends far away. The dipole vector $\mathbf p$ points from the negative to the positive end, and

$$
\Delta\mathrm{p}K_a=\mathrm{p}K_a(\text{substituted})-\mathrm{p}K_a(\text{reference}),
$$

so a negative value means a stronger acid.

## First estimate by scaling

Two elementary charges at distance $r$ in a medium of permittivity $\varepsilon_r$ have the interaction energy

$$
E_C=\frac{e^2}{4\pi\varepsilon_0\varepsilon_r r}.
$$

With $e^2/(4\pi\varepsilon_0)=1.44$ eV nm, this is $1.44/(3\times0.5)$ eV, or roughly 1 eV.

A dipole has no net charge. The effects of its two ends nearly cancel, and what remains is smaller than $E_C$ by about the ratio of the dipole's length to the distance. For full elementary charges that length is $p/e$. Since 1 D is $3.33564\times10^{-30}$ C m, 4 D corresponds to $p/e=0.083$ nm, and the ratio is $0.083/0.5\approx1/6$. The energy scale is therefore

$$
U\sim E_C\,\frac{p}{er}\sim\frac{1\ \text{eV}}{6}\approx0.17\ \text{eV}.
$$

One pKa unit is a factor of ten in an equilibrium constant, which costs $k_BT\ln10$. With $k_BT\approx0.025$ eV and $\ln10\approx2.3$,

$$
|\Delta\mathrm{p}K_a|\sim\frac{1/6}{0.025\times2.3}\approx2.9.
$$

The argument gives a shift of about three units. It fixes neither the sign nor a numerical factor that may depend on the dipole's direction.

## Exact solution of the model

### Energy of the proton near the dipole

Represent the dipole by charges $+q$ and $-q$ a distance $d$ apart, with $p=qd$. Let the proton be at distance $r$ from their midpoint, and let $\theta$ be the angle between $\mathbf p$ and the line from the midpoint to the proton. By the law of cosines, the distances from the proton to the two charges are

$$
r_\pm=\sqrt{r^2\mp rd\cos\theta+\frac{d^2}{4}}.
$$

The upper sign belongs to the positive charge, which is the nearer one when $\cos\theta>0$. In a uniform linear medium, Gauss's law contains the product $\varepsilon_0\varepsilon_r$ in place of $\varepsilon_0$, so every Coulomb potential is divided by $\varepsilon_r$:

$$
\phi=\frac{q}{4\pi\varepsilon_0\varepsilon_r}
\left(\frac1{r_+}-\frac1{r_-}\right).
$$

For $d\ll r$, use $(1+x)^{-1/2}\approx1-x/2$ with $x=\mp(d/r)\cos\theta+d^2/(4r^2)$:

$$
\frac1{r_\pm}=\frac1r\left[1\pm\frac{d\cos\theta}{2r}
+O\!\left(\frac{d^2}{r^2}\right)\right].
$$

Replacing $d$ by $-d$ exchanges $r_+$ and $r_-$, so the difference of the reciprocals is odd in $d$. The second-order terms cancel, leaving

$$
\frac1{r_+}-\frac1{r_-}=\frac{d\cos\theta}{r^2}
+O\!\left(\frac{d^3}{r^4}\right).
$$

Now let $d\to0$ at fixed $p=qd$. The proton's energy $U=e\phi$ becomes

$$
U=\frac{ep\cos\theta}{4\pi\varepsilon_0\varepsilon_r r^2}.
$$

It is positive when the positive end faces the proton, because like charges are then closer together than unlike ones. Since $U$ is the reversible work of bringing up the charge at constant temperature, it is a free energy. If $\varepsilon_r$ depends on temperature, $U$ contains an entropic part.

### From the energy to the acidity

An absolute pKa is hard to define in a resist film, where free protons are not in a standard aqueous solution. The difference between two acids is well defined through the exchange

$$
\mathrm{HA_X}+\mathrm{A_R^-}\rightleftharpoons
\mathrm{A_X^-}+\mathrm{HA_R},
$$

where X marks the substituted acid and R the reference. The free proton has dropped out.

Let $G(\mathrm{HA_R})$ and $G(\mathrm{A_R^-})$ be the free energies of the two reference species. The substituent adds a self-energy $S$ and an interaction $W$ with all the acid's charges except the proton. When the proton is present, it also adds $U$:

$$
G(\mathrm{HA_X})=G(\mathrm{HA_R})+S+W+U,
$$

$$
G(\mathrm{A_X^-})=G(\mathrm{A_R^-})+S+W.
$$

The same $W$ appears in both lines because the other charges are assumed not to move. The free energy of exchange is

$$
\begin{aligned}
\Delta G&=G(\mathrm{A_X^-})+G(\mathrm{HA_R})
-G(\mathrm{HA_X})-G(\mathrm{A_R^-})\\
&=(S+W)-(S+W+U)=-U.
\end{aligned}
$$

The negative charge of the anion has not been forgotten. Its interaction with the dipole is in $W$, and it is present before the proton leaves as well as after.

This cancellation was tested by summing all pair energies for an acid with three fixed charges of $-0.7e$, $+0.4e$ and $-0.7e$ besides its proton, and a dipole made of two charges 0.002 nm apart. The exchange energy came out as $-0.15989$ eV, in agreement with $-U$ as evaluated below.

To obtain the equilibrium constant, let independent acid sites exchange protons with a reservoir of chemical potential $\mu$. A deprotonated site has its proton in the reservoir, so the ratio of deprotonated to protonated sites is

$$
\frac{[\mathrm{A^-}]}{[\mathrm{HA}]}
=\exp\!\left[-\frac{G(\mathrm{A^-})+\mu-G(\mathrm{HA})}{k_BT}\right].
$$

Write this for X and for R and divide. The chemical potential cancels, and the remaining free energies combine into $\Delta G$:

$$
\frac{K_X}{K_R}
=\frac{[\mathrm{A_X^-}][\mathrm{HA_R}]}{[\mathrm{HA_X}][\mathrm{A_R^-}]}
=e^{-\Delta G/k_BT}=e^{U/k_BT}.
$$

Here $K_X$ and $K_R$ are the acid dissociation constants. Since $\mathrm{p}K_a=-\log_{10}K_a$ and $\log_{10}y=\ln y/\ln10$,

$$
\boxed{\Delta\mathrm{p}K_a=-\frac{U}{k_BT\ln10}
=-\frac{ep\cos\theta}{4\pi\varepsilon_0\varepsilon_r r^2k_BT\ln10}}
$$

### Numbers

For the stated orientation $\cos\theta=1$. With $p/e=0.08328$ nm,

$$
U=\frac{(1.43996\ \text{eV nm})(0.08328\ \text{nm})}
{3.0\,(0.50\ \text{nm})^2}=0.1599\ \text{eV},
$$

or 15.4 kJ/mol. At 298 K, $k_BT=0.02568$ eV and $k_BT\ln10=0.05913$ eV. Hence

$$
\Delta\mathrm{p}K_a=-\frac{0.1599}{0.05913}=-2.70,
\qquad
\frac{K_X}{K_R}=e^{6.226}\approx506.
$$

The proton is repelled by the near end of the dipole and leaves more readily. Reversing the dipole changes the sign of $\cos\theta$ and gives $+2.70$. A dipole perpendicular to the line gives zero.

The ratio can be read as a competition for protons. Mix equal numbers of the two acids with enough protons for half of all sites. If a fraction $x$ of the substituted sites is deprotonated, proton conservation requires a fraction $1-x$ of the reference sites to be deprotonated. The equilibrium condition is then

$$
\left(\frac{x}{1-x}\right)^2=506,\qquad
\frac{x}{1-x}=22.5,\qquad x=0.96.
$$

About 96% of the substituted acids have given up their protons. A direct count of the arrangements of 200,000 protons on 200,000 acids of each kind, weighted by the explicit charge energy, gave a shift of $-2.7041$, which tests the equilibrium law.

For proton motion, detailed balance makes the ratio of forward to reverse rate constants of the exchange equal to 506 times its value for two reference acids, which is one. The barrier, and hence either rate separately, is not determined by this calculation.

## Comparison of the two results

The scaling estimate of 2.9 exceeds the model's magnitude of 2.70 by about 7% of the latter. The difference comes from rounding. Taking 1 eV for $E_C=0.960$ eV raises the estimate by 4%, and taking 0.025 eV for $k_BT=0.02568$ eV raises it by nearly 3%. The formula can be written as

$$
|\Delta\mathrm{p}K_a|=
\frac{E_C}{k_BT\ln10}\,\frac{p}{er}\,|\cos\theta|,
$$

so the factor missing from the estimate is $|\cos\theta|$, which is one here. The agreement therefore depends on alignment. For a perpendicular dipole the same scaling argument would still suggest three units, while the model gives none.

## How far the result can be trusted

Each change below is made alone, with the other parameters held at their original values.

**Distance, direction and length.** The shift varies as $1/r^2$. It is $-3.34$ at 0.45 nm and $-2.23$ at 0.55 nm. This matters because the electrons of a real acid move when the proton leaves. If the substituent sits behind the acid group, as seen from the proton, the negative charge usually settles nearer to the substituent than the proton was. The effective distance is then shorter and the shift larger: by the same law, 0.40 nm would give $-4.2$. A tilt of 30° multiplies the shift by $\cos30^\circ$ and gives $-2.34$.

A real dipole also has finite length. On its axis the two distances are $r\mp d/2$, and

$$
\frac1{r-d/2}-\frac1{r+d/2}
=\frac{(r+d/2)-(r-d/2)}{r^2-d^2/4}
=\frac{d}{r^2}\,\frac1{1-d^2/(4r^2)}.
$$

For $d=0.2$ nm the last factor is 1.042, and the shift becomes $-2.82$.

**Permittivity.** Part of the space between dipole and proton is the molecule itself, so the bulk permittivity is not necessarily the right one. The shift is $-4.06$ for $\varepsilon_r=2$ and $-2.03$ for $\varepsilon_r=4$.

A definite second case is a rigid dipole at the centre of an empty spherical cavity of radius $a$, with the proton outside it. The reference is given the same cavity, so that the proton's own interaction with the cavity wall cancels. At distance $s$ from the centre, in units of $p\cos\theta/(4\pi\varepsilon_0)$, the potentials are

$$
\phi_{\rm in}=\frac1{s^2}+Bs,\qquad
\phi_{\rm out}=\frac{C}{s^2}.
$$

These are the two solutions of Laplace's equation with the angular dependence of a dipole. The growing one is excluded outside, and the coefficient of $1/s^2$ inside is set by the dipole. Continuity of the potential at $s=a$, multiplied by $a^2$, gives

$$
1+Ba^3=C.
$$

Continuity of the normal displacement requires $\partial\phi_{\rm in}/\partial s=\varepsilon_r\,\partial\phi_{\rm out}/\partial s$, that is, $-2/a^3+B=-2\varepsilon_rC/a^3$. Multiplying by $-a^3$,

$$
2-Ba^3=2\varepsilon_rC.
$$

Adding the two conditions removes $B$ and gives $C=3/(2\varepsilon_r+1)$. The uniform medium would have $C=1/\varepsilon_r$, so the cavity multiplies the interaction by

$$
\frac{3\varepsilon_r}{2\varepsilon_r+1}=\frac97=1.286.
$$

The radius has dropped out. The factor tends to 1 for $\varepsilon_r\to1$, where there is no boundary, and to $3/2$ for large $\varepsilon_r$. A numerical solution of Poisson's equation for $a=0.2$ nm also gave 1.2857. The shift becomes $-3.48$. This is not an upper limit on the magnitude. If the proton lies inside the empty region together with the dipole, the shift can be considerably larger, and it approaches the vacuum value of $-8.1$ when that region is made very large.

**A nearby proton acceptor.** If the proton stops on the same axis and on the same side of the dipole, at distance $R$ from it, it keeps the energy $U r^2/R^2$. The exchange energy is then

$$
\Delta G=U\frac{r^2}{R^2}-U=-U\left(1-\frac{r^2}{R^2}\right).
$$

For $R=1.0$ nm three quarters of the effect remains, and the effective shift is $-2.03$. The strong attraction between the transferred proton and the anion cancels from this difference when the reference proton makes the same move. It does not cancel from the absolute free energy of transfer.

**Polarizability.** Suppose that the acid is neutral, that its field at the substituent is negligible, and that its anion acts as a charge $-e$ at the former proton site. The anion's field has magnitude $F=e/(4\pi\varepsilon_0\varepsilon_r r^2)$. An induced dipole $m$ costs $m^2/(2\alpha)$ and gains $mF$. The minimum lies at $m=\alpha F$, with energy $-\alpha F^2/2$. Writing $\alpha=4\pi\varepsilon_0\alpha'$, with $\alpha'$ the polarizability volume, gives

$$
-\frac{\alpha F^2}{2}
=-\frac{e^2\alpha'}{8\pi\varepsilon_0\varepsilon_r^2r^4}.
$$

For a rough $\alpha'=0.003$ nm³ this is $-0.0038$ eV (the output lists the magnitude). Relative to an unpolarizable reference substituent, and without a local-field correction, this adds $-0.06$ to the shift. The neutral acid's own field, which need not be small at such short range, is left out. So are the reference's polarizability and the polarizable medium displaced by the substituent. The number is therefore only a rough scale for this one term, and the sign of the net effect is not settled.

**Linear response.** The field of one elementary charge at 0.50 nm is 19.2 MV/cm in this medium. A freely rotating matrix dipole $m_0$ in a field $F$ has orientations weighted by $e^{xc}$, where $c$ is the cosine of its angle to the field and $x=m_0F/k_BT$. The integral of the weight over $c$ from $-1$ to $1$ is $2\sinh x/x$, and the derivative of its logarithm gives

$$
\langle c\rangle=\coth x-\frac1x.
$$

For small $x$ this is $x/3$, the linear response. A rough matrix dipole of 1.5 D has $x=2.33$, and its response is 0.76 of the linear value. Orientational screening this close to the charge is thus overestimated by a constant permittivity. In a glassy film dipoles may not rotate freely, so the factor 0.76 is only indicative there.

## The resist film

The parameters are an idealized illustration, chosen with a photoacid in a chemically amplified resist in mind. A permittivity near 3 for the polymer, and a dipole near 4 D for a nitro or cyano group on an aromatic ring, are rough typical values. Such a group has its positive end towards the ring, which strengthens an acid attached at the meta or para position. For an acid group right next to the substituent, the sign depends on where the proton points. The distance of 0.50 nm is short for a group on the far side of a benzene ring from a sulfonic acid. There it is roughly 0.7 nm, and the $1/r^2$ law reduces the magnitude to $2.70\times(0.5/0.7)^2\approx1.4$.

Resists are also heated after exposure. At a rough bake temperature of 383 K, with $p$, $r$ and $\varepsilon_r$ held fixed, the shift is $2.70\times298/383=2.10$ units downward. A real film breaks the assumption of a uniform medium and may offer acceptors close by. The two cases worked out above give $-3.48$ and $-2.03$ respectively, but neither is a bound. A proton that shares a region of low permittivity with the dipole can feel a considerably stronger effect. Redistribution of electrons through the bonds is left out altogether and has not been sized.

The model's value is $-2.70$ for its stated inputs. Changing the distance, tilt or permittivity one at a time, as above, gives a strengthening of roughly two to four units. Changing them together widens the range: $\varepsilon_r=4$, $r=0.55$ nm and a tilt of 30° give $-1.45$, while $\varepsilon_r=2$ and $r=0.45$ nm without tilt give $-5.0$. For a real acid, the calculation therefore suggests a strengthening of a few pKa units from the dipole's field, provided that the charge lost with the proton is centred on the positive side of the dipole at roughly this distance. Even the first digit is uncertain, and the digit after the decimal point has no predictive meaning. The numerical output below lists the main result and most of the single changes, but not the combined ones.

## Computed results

```
INPUTS
substituent dipole: 4.0 D
one debye: 3.33564e-30 C m
dipole in atomic-charge units: 0.08328 e nm
Coulomb constant e^2/(4 pi eps0): 1.43996 eV nm
distance: 0.50 nm
relative permittivity: 3.0
temperature: 298 K
MAIN RESULT, positive end facing proton
proton energy U: 0.1599 eV
U converted: 15.43 kJ/mol
thermal energy kB T: 0.02568 eV
U/(kB T): 6.226
kB T ln 10: 0.05913 eV
acidity-constant ratio: 506
pKa shift: -2.704
pKa shift, dipole reversed: +2.704
CHECKS
exchange energy, explicit charges: -0.15989 eV
pKa shift from counting: -2.7041
Poisson screening factor: 0.33333
Poisson cavity factor: 1.2857
SENSITIVITY AND NEGLECTED EFFECTS
cavity factor formula: 1.2857
shift with cavity: -3.48
shift at permittivity 2: -4.06
shift at permittivity 4: -2.03
shift at distance 0.45 nm: -3.34
shift at distance 0.55 nm: -2.23
near acceptor distance: 1.0 nm
shift with near acceptor: -2.03
finite dipole length: 0.2 nm
finite-length factor: 1.0417
shift with finite length: -2.82
tilt angle: 30 degrees
shift with tilt: -2.34
rough bake temperature: 383 K
shift at bake: -2.10
rough polarizability volume: 0.003 nm^3
anion polarization energy: 0.00384 eV
extra shift, polarization: -0.065
unit-charge field at dipole: 19.2 MV/cm
rough matrix dipole: 1.5 D
matrix dipole energy/(kB T): 2.33
orientational response / linear: 0.76
```
